# Direct electron access to the floor of a deep slot

An insulating surface under a plasma contains a long straight slot of width \(w\) and depth \(d\). Let \(x\) run across the slot, \(y\) along it and \(z\) down into it, with the entrance at \(z=0\) and the floor at \(z=d\). Unless a part says otherwise:

- the slot is infinitely long, and there is no field or gas scattering inside it;
- electrons cross the entrance uniformly in \(x\), with an isotropic velocity distribution over the inward directions;
- walls and floor absorb every electron that strikes them.

The direct floor fraction \(F\) is the share of the electrons entering per unit time that reach the floor without touching a wall. Energies in the algebra are in atomic units, so an electron of speed \(v\) has kinetic energy \(v^2/2\).

## Part (a): The entrance law

**Question.** Let \(\theta\) be the angle between the \(z\) axis and the electron's direction projected on the \(xz\) plane. Find the distribution \(p(\theta)\) of the entering electrons. Does a planar retarding sheath above the surface alter it, if the plasma electrons are Maxwellian?

**Answer.** The rate at which electrons cross the entrance is weighted by their normal velocity. With \(\vartheta\) the angle between velocity and \(z\) axis,

\[
v_z f(v)\,d^3v = v^3 f(v)\,dv\;\cos\vartheta\,d\Omega .
\]

The speed factor separates from the direction factor. Since \(\int\cos\vartheta\,d\Omega=\pi\) over the inward hemisphere, the normalised flux distribution is \(\cos\vartheta\,d\Omega/\pi\), the cosine law.

Let \(\beta\) be the tilt of the direction along the slot. The unit direction vector is

\[
(s_x,s_y,s_z)=(\cos\beta\sin\theta,\ \sin\beta,\ \cos\beta\cos\theta),
\]

with \(d\Omega=\cos\beta\,d\beta\,d\theta\) and \(\cos\vartheta=s_z\). Motion along \(y\) never brings an electron to a wall, so \(\beta\) can be integrated out:

\[
p(\theta)=\frac{\cos\theta}{\pi}\int_{-\pi/2}^{\pi/2}\cos^2\beta\,d\beta
=\frac{\cos\theta}{\pi}\,\frac{\pi}{2}=\frac{\cos\theta}{2},
\qquad -\frac{\pi}{2}<\theta<\frac{\pi}{2}.
\]

Now let a planar sheath raise the electron's potential energy by \(V_s\). If \(v_z'\) is the normal velocity before the sheath and \(v_z\) that after it, then \(v_z'^2=v_z^2+2V_s\), and hence \(v_z'dv_z'=v_zdv_z\). The transverse velocity \(\mathbf v_\perp\) is unchanged. For a Maxwellian of temperature \(T\), in energy units,

\[
v_z'\,e^{-(v_z'^2+v_\perp^2)/2T}\,dv_z'
=e^{-V_s/T}\,v_z\,e^{-(v_z^2+v_\perp^2)/2T}\,dv_z .
\]

The sheath multiplies the flux by \(e^{-V_s/T}\) and leaves the angular law as it was. As a test, velocities were sampled for \(T=3\) eV behind a 6 eV barrier. The surviving share was 0.1351, against \(e^{-2}=0.1353\), and the mean of \(\cos\vartheta\) was 0.6664, against \(2/3\) for the cosine law.

## Part (b): The share of one side wall

**Question.** Show that exchange between two straight segments in the \(xz\) plane is reciprocal. Then use a triangle to find the share of the entering electrons that strikes the left wall.

**Answer.** Take elements \(ds_1\) and \(ds_2\) a distance \(r\) apart, with the line joining them at angles \(\theta_1\) and \(\theta_2\) to their normals. Seen from the first, the second subtends the angle \(\cos\theta_2\,ds_2/r\). By part (a), the share of the cosine-law flux from \(ds_1\) that arrives at \(ds_2\) is therefore \(\cos\theta_1\cos\theta_2\,ds_2/(2r)\). Multiplying by \(ds_1\) gives

\[
dG=\frac{\cos\theta_1\cos\theta_2}{2r}\,ds_1\,ds_2 ,
\]

which is unchanged when the labels are exchanged. Let \(F_{12}\) be the share of a uniform cosine-law flux from segment 1, of length \(L_1\), that reaches segment 2. Integration gives

\[
G_{12}=L_1F_{12}=L_2F_{21}.
\]

This is a statement about straight lines. It does not require the real walls to emit anything.

Draw the diagonal from the right end of the entrance to the foot of the left wall. Its length is \(D=\sqrt{d^2+w^2}\). Entrance \(E\), left wall \(W\) and diagonal \(C\) now enclose a triangle. A straight path from \(E\) to \(W\) stays inside it, because a triangle is convex. A path that crosses \(C\) cannot return, because two straight lines meet at most once. The share reaching \(W\) is thus the same in the triangle as in the slot.

A straight side does not see itself, so everything leaving one side of the triangle reaches one of the other two:

\[
G_{EW}+G_{EC}=w,\qquad G_{EW}+G_{WC}=d,\qquad G_{EC}+G_{WC}=D .
\]

Reciprocity has been used to write one \(G\) for each pair. Adding the first two equations and subtracting the third leaves \(2G_{EW}=w+d-D\), so that

\[
F_{EW}=\frac{w+d-D}{2w}.
\]

## Part (c): Crossed strings

**Question.** Find \(F\), interpret it in terms of strings stretched between the corners of the slot, and evaluate it for \(w=100\) nm and \(d=500\) nm.

**Answer.** An entering electron first strikes the left wall, the right wall or the floor. The two walls have equal shares by symmetry, so

\[
F=1-2F_{EW}=1-\frac{w+d-D}{w}=\frac{D-d}{w}
=\frac{2D-2d}{2w}.
\]

The two diagonals are crossed strings joining opposite ends of entrance and floor. The two uncrossed strings run down the walls. The fraction is the total crossed length minus the total uncrossed length, divided by twice the entrance width.

For the given slot \(D=509.90\) nm, and

\[
F=\frac{509.90-500}{100}=0.0990,
\qquad\text{exactly}\quad F=\sqrt{26}-5 .
\]

About 9.9 percent of the entering electrons reach the floor directly. Each wall takes a share 0.4505. The fraction depends on \(d/w\) alone, so a slot ten times larger in both dimensions gives the same value.

## Part (d): Direct integration and limits

**Question.** Confirm \(F\) by integrating over angles. How much does the floor share vary with the entry point, and what are the shallow and deep limits?

**Answer.** From entry point \(x\), the floor lies between the angles \(-\arctan(x/d)\) and \(\arctan[(w-x)/d]\). The integral of \(\cos\theta/2\) is \(\sin\theta/2\), so the floor share from that point is

\[
g(x)=\frac12\left[\frac{w-x}{\sqrt{d^2+(w-x)^2}}+\frac{x}{\sqrt{d^2+x^2}}\right].
\]

The substitution \(x\to w-x\) shows that both terms have the same average over the entrance. Hence

\[
F=\frac1w\int_0^w\frac{x\,dx}{\sqrt{d^2+x^2}}
=\frac{1}{w}\Big[\sqrt{d^2+x^2}\Big]_0^w=\frac{\sqrt{d^2+w^2}-d}{w},
\]

in agreement with part (c).

At \(d/w=5\), the centre of the entrance has \(g=0.0995\) and an edge has \(g=0.0981\). The difference is about 1.5 percent of \(F\), so in this slot the result depends little on where the electrons enter.

Multiplying numerator and denominator by \(D+d\) gives

\[
F=\frac{D^2-d^2}{w(D+d)}=\frac{w}{D+d}.
\]

For \(d\to0\), \(D\to w\) and \(F\to1\), as it must when there are no walls. For \(d\gg w\), use \(D\approx d\,[1+w^2/(2d^2)-w^4/(8d^4)]\) in \((D-d)/w\):

\[
F\approx\frac{w}{2d}\left(1-\frac{w^2}{4d^2}\right).
\]

At \(d/w=5\) the leading term is 0.1000, and the correction lowers it by one percent. The full formula gives 0.414, 0.236 and 0.0499 at depth-to-width ratios 1, 2 and 10.

## Part (e): Another meaning of "isotropic"

**Question.** Suppose instead that equal numbers of electrons crossed the entrance per unit solid angle. Find the floor fraction and explain the difference.

**Answer.** The direction distribution is now \(d\Omega/(2\pi)=\cos\beta\,d\beta\,d\theta/(2\pi)\). Since \(\int\cos\beta\,d\beta=2\), the projected angle is uniform, with density \(1/\pi\).

An electron at angle \(\theta\) moves sideways by \(d|\tan\theta|\) on its way down. The part of the entrance from which it still lands on the floor is \(1-(d/w)|\tan\theta|\), as long as this is positive. With \(\theta_m=\arctan(w/d)\),

\[
F_\Omega=\frac2\pi\int_0^{\theta_m}\left(1-\frac dw\tan\theta\right)d\theta
=\frac2\pi\left[\theta_m+\frac dw\ln\cos\theta_m\right].
\]

Because \(\cos\theta_m=(1+w^2/d^2)^{-1/2}\), this becomes

\[
F_\Omega=\frac2\pi\left[\arctan\frac wd-\frac{d}{2w}\ln\left(1+\frac{w^2}{d^2}\right)\right]=0.0632
\quad\text{at } d/w=5 .
\]

The floor of a deep slot is reached at small \(\theta\). There the density is \(1/\pi\) instead of \(1/2\), a ratio of \(2/\pi=0.64\), which accounts for the ratio \(0.0632/0.0990\). An isotropic velocity distribution calls for the cosine law, and so for 9.9 percent.

## Part (f): Why the floor charges

**Question.** The slot of part (c) is a trench in SiO2 under an argon plasma. The electron temperature is 3 eV and the plasma density \(10^{11}\) cm\(^{-3}\). Ions enter with 100 eV of vertical energy and a sideways temperature of 0.05 eV. An rf bias supplies the ion energy, and the ion and electron fluxes at the entrance balance when averaged over its period. Find the sign of the initial floor charging and estimate the time in which the floor potential changes by one volt.

**Answer.** For ions of mass \(M\), the sideways velocity has standard deviation \(\sqrt{T_i/M}\), and the vertical velocity is \(\sqrt{2E_i/M}\). The mass cancels in the sideways shift, whose standard deviation in units of \(w\) is

\[
q=\frac dw\sqrt{\frac{T_i}{2E_i}}=5\sqrt{\frac{0.05}{200}}=0.079 .
\]

A shift \(s\) loses the share \(|s|\) of the ions to a wall, for \(|s|<1\). The mean of \(|s|\) for a Gaussian is \(q\sqrt{2/\pi}=0.063\), and shifts beyond one width are negligible here. The direct ion fraction is therefore 0.937.

Floor and entrance have equal widths, so the net current density on the floor is \(0.937-0.099=0.838\) times the entering ion current density. It is positive: an initially neutral floor charges positively, while the walls take most of the electrons.

For the ion current density take the Bohm estimate,

\[
j=e^{-1/2}\,n\,q_e\sqrt{T_e/M}=2.62\ \text{mA/cm}^2 ,
\]

where \(q_e\) is the elementary charge and \(M\) the argon mass. The charged floor is a strip of width \(w\), and most of the opposite charge sits on the upper walls. The field of such a strip is strongest within about \(w\) of the floor and falls off roughly as the inverse distance beyond that, so the width is a better length scale than the whole depth, although part of the potential drop lies higher up. One volt across the width is a field of 0.10 MV/cm. The scale of the surface charge that supports it is \(\varepsilon_0\varepsilon_r\) times this field, with \(\varepsilon_r=3.9\) for SiO2, or \(3.5\times10^{-8}\) C/cm\(^2\). The time scale is

\[
t\sim\frac{3.5\times10^{-8}\ \text{C/cm}^2}{0.838\times2.62\times10^{-3}\ \text{A/cm}^2}\approx16\ \mu\text{s}.
\]

This is an order of magnitude, since the true field depends on the charge on all surfaces. The charge amounts to about 22 elementary charges on a 100 nm square, so a smooth charge density is itself a coarse description.

## Part (g): When the answer fails

**Question.** For the same trench, estimate how charging, wall reflection and finite length change the floor fraction.

**Answer.** *Charging.* Let the potential vary linearly with depth, on the walls as well, so that an electron gains energy \(V\) on its way to the floor. Its mean vertical speed is the average of its initial and final values, so the time of flight is

\[
t=\frac{2d}{v_z+\sqrt{v_z^2+2V}},\qquad
F=\left\langle\max\left(0,\,1-\frac{|v_x|t}{w}\right)\right\rangle ,
\]

averaged over the entering Maxwellian flux. For \(V<0\), electrons with \(v_z^2/2<|V|\) turn back and count as zero.

In this linear potential a positive floor shortens every flight and raises \(F\). With the electron temperature held at 3 eV, a floor at +1 V gives 0.110 and one at +3 V gives 0.126, which are 11 and 28 percent above the field-free value. Stepped trajectories for +1 V also give 0.110. A floor at −1 V gives 0.079, or 20 percent below. These values belong to the linear potential only. The charge pattern of part (f) also makes the mouth of the trench negative relative to the plasma, a barrier this model omits and one that can cancel or reverse the gain.

*Reflection.* Let walls reflect like mirrors with probability \(R\), and let the floor absorb. Unfolding the reflections turns the floor into a row of strips of width \(w\). Write \(D_n=\sqrt{d^2+n^2w^2}\). Repeating the integral of part (d) for the strip from \(nw\) to \((n+1)w\) gives

\[
\frac{1}{2w}\big[(D_{n+1}-D_n)-(D_n-D_{n-1})\big].
\]

An equal strip lies on the other side, so the share that would arrive after \(n\ge1\) wall hits, were no electron absorbed on the way, is

\[
P_n=\frac{D_{n+1}-2D_n+D_{n-1}}{w}.
\]

Here \(P_1=\sqrt{29}-2\sqrt{26}+5=0.187\), nearly twice the direct share. For an assumed \(R=0.2\), the total \(F+\sum_{n\ge1} R^nP_n\) is 0.144, which is 45 percent above \(F\). The direct fraction is unchanged; the total arriving at the floor is not.

*Finite length.* In three dimensions the exchange between facing elements of entrance and floor is \(\cos^2\vartheta/(\pi r^2)=d^2/(\pi r^4)\). Collecting pairs of points with separations \(u\) across and \(v\) along a slot of length \(L\) gives

\[
F_L=\frac{4d^2}{\pi wL}\int_0^w\!du\int_0^L\!dv\,
\frac{(w-u)(L-v)}{(d^2+u^2+v^2)^2}.
\]

The factor 4 counts both signs of each separation. For \(L=5000\) nm, \(F_L=0.0927\), about 6 percent below the infinite slot, because some electrons strike the end walls. For a square hole, \(L=w\), it is 0.0124. A slot must be long compared with its depth, not merely with its width, for the two-dimensional result to hold.

*Setting beside a real process.* The plasma values are rough typical ones for low-pressure processing. At 0.01 Torr and 300 K, with a rough collision cross-section of \(10^{-19}\) m\(^2\), the electron mean free path is 3.1 cm, so gas scattering within the trench is negligible. The electron wavelength at 3 eV is \(\lambda=0.71\) nm. The diffraction length over the depth, \(\sqrt{\lambda d}=19\) nm, is a fifth of the width, and the Fresnel number \(w^2/(\lambda d)\) is 28, so straight rays are a reasonable approximation. The field scale at one volt, 0.10 MV/cm, is some 100 times below a rough SiO2 breakdown field of 10 MV/cm, but charging does not stop at one volt. In the linear model the electron fraction is still only 0.35 at +99 V, while about 0.9 of the ions arrive. The floor current of that model thus stays positive until the floor potential nears the 100 eV ion energy, where the same field scale reaches the breakdown value. The assumptions that fail in an insulating trench are the absence of a field, after some ten microseconds by the estimate in part (f), and full absorption at the walls. In the simple models above, with the floor within a few volts and \(R=0.2\), they move the floor's electron supply by tens of percent; at tens of volts the linear model changes it by a factor of two or more. The potential along a real charged wall need not be linear in depth, and negative upper walls can turn slow electrons back, so even the sign of the net change needs a self-consistent calculation. The 9.9 percent describes direct access to a trench that is still uncharged. The numerical output below lists the values used. Its charging time, field and charge count spread the one volt over the depth instead of the width, and are therefore five times smaller than the estimates in part (f).

## Values computed for the example and the checks

```
slot width                         100 nm
slot depth                         500 nm
depth-to-width ratio               5.0
diagonal string                    509.90 nm
direct floor fraction              0.099020
direct floor percentage            9.90 %
share of each side wall            0.450490
wall-to-entrance fraction          0.090098
floor fraction, entrance centre    0.099504
floor fraction, entrance edge      0.098058
deep-slot estimate w/(2d)          0.100000
floor fraction at ratio 1          0.414214
floor fraction at ratio 2          0.236068
floor fraction at ratio 10         0.049876
equal-per-solid-angle average      0.063244
electron temperature               3.0 eV
test sheath barrier                6.0 eV
flux surviving barrier, sampled    0.1351
mean cosine after barrier, sampled 0.6664
floor fraction, sampled            0.0991
long-slot 3D integral              0.099018
ion vertical energy                100 eV
ion sideways temperature           0.05 eV
direct ion fraction                0.9369
floor fraction, floor at +1 V      0.1103
same, stepped trajectories         0.1102
floor fraction, floor at +3 V      0.1263
floor fraction, floor at -1 V      0.0791
plasma density                     1.0e+11 cm^-3
ion mass                           39.95 u
ion current density                2.62 mA/cm2
relative permittivity, rough       3.9
time scale to charge by 1 V        3.2 us
field at 1 V over depth            0.020 MV/cm
SiO2 breakdown field, rough        10 MV/cm
charges per width-sized square     4.3
wall reflection probability, rough 0.2
share with one wall hit            0.1871
floor total with reflection        0.1440
finite slot length                 5000 nm
floor fraction, finite slot        0.0927
floor fraction, square hole        0.0124
gas pressure                       0.01 Torr
gas temperature                    300 K
collision cross-section, rough     1e-19 m^2
electron mean free path            3.1 cm
depth / mean free path             1.6e-05
electron wavelength at 3 eV        0.71 nm
```
